# Why stress drift starts no bulk pile-up in an isotropic solid: a numerical check

```python
"""
Result under test: in an isotropic elastic solid without body force the
pressure p = -trace(stress)/3 is harmonic, so stress drift of a uniform dilute
dopant gives no initial bulk accumulation to first order in stress.
Symbols: u displacement, lam and mu Lame constants, K bulk modulus,
dV relaxation volume of the dopant, Va activation volume of diffusion,
N0 film force amplitude per width, k wave number, y depth below the surface.
Units inside the program: nm, s, GPa; energy in GPa nm^3 = 1e-18 J.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.sparse import coo_matrix, identity
from scipy.sparse.linalg import splu
from scipy.special import erfc

# ---- Symbolic test: arbitrary displacement, dopant field and body force ----
X = sp.symbols("x y z", real=True)
lam_s, mu_s, dv_s = sp.symbols("lam mu dv", positive=True)
u_s = [sp.Function(name)(*X) for name in ("u1", "u2", "u3")]
c_s = sp.Function("c")(*X)
K_s = lam_s + 2 * mu_s / 3
theta = sum(sp.diff(u_s[i], X[i]) for i in range(3))


def laplacian(f):
    return sum(sp.diff(f, q, 2) for q in X)


stress = [[mu_s * (sp.diff(u_s[i], X[j]) + sp.diff(u_s[j], X[i]))
           + (lam_s * theta - K_s * dv_s * c_s if i == j else 0)
           for j in range(3)] for i in range(3)]
force = [-sum(sp.diff(stress[i][j], X[j]) for j in range(3)) for i in range(3)]
div_force = sum(sp.diff(force[i], X[i]) for i in range(3))
p_s = -sum(stress[i][i] for i in range(3)) / 3
identity_gap = ((lam_s + 2 * mu_s) * laplacian(p_s) - K_s * div_force
                - sp.Rational(4, 3) * mu_s * K_s * dv_s * laplacian(c_s))
assert sp.expand(identity_gap.doit()) == 0

# One stress component is not harmonic although the in-plane trace is.
k_s, n_s = sp.symbols("k n", positive=True)
airy = n_s * X[1] * sp.exp(-k_s * X[1]) * sp.cos(k_s * X[0])
sxx_s, syy_s = sp.diff(airy, X[1], 2), sp.diff(airy, X[0], 2)
assert sp.simplify(laplacian(sxx_s + syy_s)) == 0
assert sp.simplify(laplacian(sxx_s) + 2 * k_s**3 * n_s
                   * sp.exp(-k_s * X[1]) * sp.cos(k_s * X[0])) == 0

# ---- Inputs: rough typical values for boron in silicon ----
T = 1273.0                           # K
C11, C12, C44 = 166.0, 64.0, 80.0    # GPa
film_stress, film_thickness = 0.5, 10.0   # GPa, nm (maximum thickness)
period = 200.0                       # nm
dV, Va = -0.015, -0.020              # nm^3
D0 = 1.5                             # nm^2/s
C0_cm, ni_cm = 1e18, 1e19            # cm^-3
burgers = 0.384                      # nm
midgap_potential = 3.0               # eV per unit dilatation, rough size

kT = const.k * T / 1e-18
eV = const.e / 1e-18
mu = (C11 - C12 + 3 * C44) / 5
K = (C11 + 2 * C12) / 3
lam = K - 2 * mu / 3
nu = lam / (2 * (lam + mu))
k = 2 * np.pi / period
N0 = film_stress * film_thickness / 2
p0 = 2 * (1 + nu) * k * N0 / 3
v, q = dV / kT, Va / kT
drift = abs(v) * p0
tau = 1 / (D0 * k**2)
C0 = C0_cm * 1e-21


# ---- Half-space solution from displacements, for orthotropic constants ----
def half_space(c11, c12, c22, c66):
    """Return depth functions: sxx, syy, sxy, pressure, Laplacian of p."""
    roots = np.roots([c66 * c22,
                      (c12 + c66)**2 - c66**2 - c11 * c22, c11 * c66])
    s = np.sqrt(roots.astype(complex))
    U, V = (c12 + c66) * s, c11 - c66 * s**2
    system = np.array([c12 * U - c22 * s * V, -c66 * (s * U + V)])
    amp = np.linalg.solve(system, np.array([0, N0], complex))
    U, V = amp * U, amp * V

    def fields(depth):
        e = np.exp(-np.outer(np.atleast_1d(depth), s) * k)
        dil = k * (U - s * V)
        parts = (k * (c11 * U - c12 * s * V), k * (c12 * U - c22 * s * V),
                 -k * c66 * (s * U + V), -K * dil,
                 -K * k**2 * (s**2 - 1) * dil)
        return np.array([(e @ part).real for part in parts])
    return fields


depths = np.linspace(0, period, 401)
near_iso = half_space(lam + 2 * mu, lam, lam + 2 * mu, mu * (1 + 1e-4))
decay = np.exp(-k * depths)
airy_fields = np.array([N0 * k * (k * depths - 2) * decay,
                        -N0 * k**2 * depths * decay,
                        N0 * k * (1 - k * depths) * decay,
                        p0 * decay, 0 * depths])
gap = near_iso(depths) - airy_fields
gap[4] /= k**2
# The tiny anisotropy that separates the two roots sets this tolerance.
assert np.max(np.abs(gap)) < 1e-3 * k * N0

# Cubic silicon, x along [110], surface normal [001].
d = np.eye(3)
cubic = (C12 * np.einsum("ij,kl->ijkl", d, d)
         + C44 * (np.einsum("ik,jl->ijkl", d, d)
                  + np.einsum("il,jk->ijkl", d, d)))
for i in range(3):
    cubic[i, i, i, i] += C11 - C12 - 2 * C44
R = np.array([[1, 1, 0], [0, 0, np.sqrt(2)], [1, -1, 0]]) / np.sqrt(2)
rot = np.einsum("ai,bj,ck,dl,ijkl->abcd", R, R, R, R, cubic)
silicon = half_space(rot[0, 0, 0, 0], rot[0, 0, 1, 1],
                     rot[1, 1, 1, 1], rot[0, 1, 0, 1])
step = 0.01
probe = np.array([10.0, 30.0, 70.0])
here = silicon(probe)
slope = (silicon(probe + step) - silicon(probe - step)) / (2 * step)
assert np.max(np.abs(-k * here[0] + slope[2])) < 1e-6 * k**2 * N0
assert np.max(np.abs(k * here[2] + slope[1])) < 1e-6 * k**2 * N0
aniso = silicon(depths)
aniso_source = np.abs(aniso[4]) / (k**2 * p0)
i_max = int(np.argmax(aniso_source))
aniso_k1 = abs(silicon(1 / k)[4, 0]) / (k**2 * p0)


# ---- Drift law from explicit hops between neighbouring sites ----
def hop_rate(pressure, x, y, a=0.2):
    """Relative initial accumulation rate of a uniform population."""
    total = 0.0
    for dx, dy in ((a, 0), (-a, 0), (0, a), (0, -a)):
        saddle = (v + q) * pressure(x + dx / 2, y + dy / 2)
        gain = np.exp(v * pressure(x + dx, y + dy) - saddle)
        loss = np.exp(v * pressure(x, y) - saddle)
        total += gain - loss
    return D0 / a**2 * total


def p_harmonic(x, y):
    return p0 * np.exp(-k * y) * np.cos(k * x)


def p_control(x, y):
    return p0 * np.cos(k * x)


xt, yt = period / 8, 10.0
pt = p_harmonic(xt, yt)
second_order = -D0 * v * q * np.exp(-q * pt) * (k * p0 * np.exp(-k * yt))**2
hop_harmonic = hop_rate(p_harmonic, xt, yt)
assert abs(hop_harmonic / second_order - 1) < 0.01
pc = p_control(xt, yt)
control = D0 * v * np.exp(-q * pc) * (
    -k**2 * pc - q * (k * p0 * np.sin(k * xt))**2)
hop_control = hop_rate(p_control, xt, yt)
assert abs(hop_control / control - 1) < 0.01


# ---- Time-dependent profile: formula against finite volumes ----
def growth(y, t):
    s = np.sqrt(D0 * t)
    return 0.5 * (np.exp(-k * y) * erfc(y / (2 * s) - k * s)
                  - np.exp(k * y) * erfc(y / (2 * s) + k * s))


nx, ny, depth_max = 20, 150, 300.0
hx, hy = period / 2 / nx, depth_max / ny
xc = (np.arange(nx) + 0.5) * hx
yc = (np.arange(ny) + 0.5) * hy
XX, YY = np.meshgrid(xc, yc, indexing="ij")


def simulate(t_end, scale, q_used, steps=400):
    """Relative concentration change with blocking outer boundaries."""
    p = scale * p_harmonic(XX, YY).ravel()
    idx = np.arange(nx * ny).reshape(nx, ny)
    rows, cols, vals = [], [], []
    for i, j, h in ((idx[:-1].ravel(), idx[1:].ravel(), hx),
                    (idx[:, :-1].ravel(), idx[:, 1:].ravel(), hy)):
        diff = D0 * np.exp(-q_used * (p[i] + p[j]) / 2) / h**2
        out = diff * (1 - v * (p[j] - p[i]) / 2)
        back = diff * (1 + v * (p[j] - p[i]) / 2)
        rows += [i, i, j, j]
        cols += [i, j, i, j]
        vals += [-out, back, out, -back]
    A = coo_matrix((np.concatenate(vals),
                    (np.concatenate(rows), np.concatenate(cols))),
                   shape=(nx * ny, nx * ny)).tocsc()
    solver = splu((identity(nx * ny, format="csc")
                   - t_end / steps * A).tocsc())
    c = np.ones(nx * ny)
    for _ in range(steps):
        c = solver.solve(c)
    assert abs(c.mean() - 1) < 1e-9
    return (c - 1).reshape(nx, ny)


profile_gaps = []
for t in (0.1 * tau, tau):
    expected = -v * p0 * growth(YY, t) * np.cos(k * XX)
    numeric = simulate(t, 0.01, 0.0) / 0.01
    profile_gaps.append(np.max(np.abs(numeric - expected)) / drift)
# Grid spacing and time step leave errors below one percent.
assert max(profile_gaps) < 0.01
full = simulate(tau, 1.0, q)
first = -v * p0 * growth(YY, tau) * np.cos(k * XX)
nonlinear_gap = np.max(np.abs(full - first)) / drift
y_show = np.array([0.0, 1 / k, period / 2])
assert np.max(np.abs(growth(y_show, 10 * tau) - np.exp(-k * y_show))) < 1e-4

# ---- Sizes of neglected effects ----
self_stress = C0 * dV**2 * 4 * mu * K / (3 * (lam + 2 * mu)) / kT
field_factor = 1 + C0_cm / np.sqrt(C0_cm**2 + 4 * ni_cm**2)
# An absolute midgap shift cancels in locally neutral material. Only half the
# gap deformation potential affects the drift, by about 0.5 to 0.8 meV here.
midgap_shift = midgap_potential * p0 / K

# ---- Output ----
print(f"Temperature: {T:.0f} K; kT: {kT / eV:.4f} eV")
print(f"Cubic constants C11, C12, C44: {C11:.0f}, {C12:.0f}, {C44:.0f} GPa")
print(f"Isotropic mean: K = {K:.1f} GPa, mu = {mu:.1f} GPa")
print(f"Isotropic mean: lambda = {lam:.1f} GPa, nu = {nu:.3f}")
print(f"Film stress: {film_stress:.2f} GPa")
print(f"Maximum film thickness: {film_thickness:.0f} nm")
print(f"Film period: {period:.0f} nm; k: {k:.5f} 1/nm")
print(f"Decay depth 1/k: {1 / k:.1f} nm")
print(f"Film force amplitude N0: {N0:.2f} N/m")
print(f"Relaxation volume dV: {dV:.3f} nm^3")
print(f"Activation volume Va (cautious bound): {Va:.3f} nm^3")
print(f"Diffusivity: {D0:.2f} nm^2/s = {D0 * 1e-14:.2e} cm^2/s")
print(f"Dopant concentration: {C0_cm:.1e} cm^-3")
print(f"Surface pressure amplitude p0: {p0 * 1e3:.1f} MPa")
print(f"Drift energy amplitude |dV| p0: {abs(dV) * p0 / eV * 1e3:.2f} meV")
print(f"First-order parameter |dV| p0/kT: {drift:.4f}")
print(f"Time scale 1/(D k^2): {tau:.0f} s")
print(f"Initial surface flux amplitude: {D0*C0*drift*k*1e14:.2e} cm^-2 s^-1")
print(f"Final excess below film centre (first order): {C0*drift/k*1e14:.2e} cm^-2")
print(f"Final surface change at film centre (first order): {-v * p0 * 100:+.2f} %")
print("Growth factor g at depths "
      + ", ".join(f"{y:.1f}" for y in y_show) + " nm:")
for multiple in (0.01, 0.1, 1.0, 10.0):
    values = growth(y_show, multiple * tau)
    print(f"  t = {multiple * tau:.1f} s: "
          + ", ".join(f"{g:.3e}" for g in values))
print(f"Hop test position: x = {xt:.0f} nm, y = {yt:.0f} nm")
print(f"Hop rate, harmonic p: {hop_harmonic:.3e} 1/s")
print(f"Second-order formula: {second_order:.3e} 1/s")
print(f"Hop rate, non-harmonic control: {hop_control:.3e} 1/s")
print(f"Control formula: {control:.3e} 1/s")
print(f"Profile error, t = {0.1*tau:.1f} s: {profile_gaps[0]*100:.2f} %")
print(f"Profile error, t = {tau:.1f} s: {profile_gaps[1]*100:.2f} %")
print("Neglected effects:")
print(f"  Zener ratio of silicon: {2 * C44 / (C11 - C12):.2f}")
print(f"  Cubic surface pressure amplitude: {aniso[3, 0] * 1e3:.1f} MPa")
print(f"  Largest cubic |Laplacian p|/(k^2 p0): {aniso_source[i_max]:.3f}")
print(f"  Depth of that largest value: {depths[i_max]:.1f} nm")
print(f"  Same ratio at depth 1/k: {aniso_k1:.3f}")
print(f"  Largest cubic bulk rate: {drift*aniso_source[i_max]/tau:.2e} 1/s")
print(f"  Diffusivity exponent |Va| p0/kT: {abs(q) * p0:.4f}")
print(f"  Nonlinear profile gap, t = {tau:.0f} s: {nonlinear_gap*100:.1f} %"
      " of first-order amplitude")
print(f"  Self-stress change of diffusivity: {self_stress * 100:.3f} %")
print(f"  Intrinsic carrier density (rough): {ni_cm:.1e} cm^-3")
print(f"  Built-in field factor on diffusivity: {field_factor:.3f}")
print(f"  Midgap deformation potential (rough): {midgap_potential:.1f} eV")
print(f"  Midgap energy shift (cancels in neutral material): {midgap_shift * 1e3:.2f} meV")
print(f"  Burgers vector length (rough): {burgers:.3f} nm")
print(f"  Largest in-plane shear stress: {k * N0 * 1e3:.1f} MPa")
print(f"  Line-tension stress mu b/period: {mu*burgers/period*1e3:.1f} MPa")
print("PASS")
```

It prints:

```
Temperature: 1273 K; kT: 0.1097 eV
Cubic constants C11, C12, C44: 166, 64, 80 GPa
Isotropic mean: K = 98.0 GPa, mu = 68.4 GPa
Isotropic mean: lambda = 52.4 GPa, nu = 0.217
Film stress: 0.50 GPa
Maximum film thickness: 10 nm
Film period: 200 nm; k: 0.03142 1/nm
Decay depth 1/k: 31.8 nm
Film force amplitude N0: 2.50 N/m
Relaxation volume dV: -0.015 nm^3
Activation volume Va (cautious bound): -0.020 nm^3
Diffusivity: 1.50 nm^2/s = 1.50e-14 cm^2/s
Dopant concentration: 1.0e+18 cm^-3
Surface pressure amplitude p0: 63.7 MPa
Drift energy amplitude |dV| p0: 5.97 meV
First-order parameter |dV| p0/kT: 0.0544
Time scale 1/(D k^2): 675 s
Initial surface flux amplitude: 2.56e+08 cm^-2 s^-1
Final excess below film centre (first order): 1.73e+11 cm^-2
Final surface change at film centre (first order): +5.44 %
Growth factor g at depths 0.0, 31.8, 100.0 nm:
  t = 6.8 s: 1.125e-01, 2.934e-14, 1.564e-111
  t = 67.5 s: 3.453e-01, 3.636e-03, 1.193e-13
  t = 675.5 s: 8.427e-01, 2.336e-01, 5.857e-03
  t = 6754.7 s: 1.000e+00, 3.679e-01, 4.321e-02
Hop test position: x = 25 nm, y = 10 nm
Hop rate, harmonic p: -3.233e-06 1/s
Second-order formula: -3.233e-06 1/s
Hop rate, non-harmonic control: 5.685e-05 1/s
Control formula: 5.685e-05 1/s
Profile error, t = 67.5 s: 0.02 %
Profile error, t = 675.5 s: 0.08 %
Neglected effects:
  Zener ratio of silicon: 1.57
  Cubic surface pressure amplitude: 52.1 MPa
  Largest cubic |Laplacian p|/(k^2 p0): 0.758
  Depth of that largest value: 0.0 nm
  Same ratio at depth 1/k: 0.181
  Largest cubic bulk rate: 6.10e-05 1/s
  Diffusivity exponent |Va| p0/kT: 0.0725
  Nonlinear profile gap, t = 675 s: 2.0 % of first-order amplitude
  Self-stress change of diffusivity: 0.060 %
  Intrinsic carrier density (rough): 1.0e+19 cm^-3
  Built-in field factor on diffusivity: 1.050
  Midgap deformation potential (rough): 3.0 eV
  Midgap energy shift (cancels in neutral material): 1.95 meV
  Burgers vector length (rough): 0.384 nm
  Largest in-plane shear stress: 78.5 MPa
  Line-tension stress mu b/period: 131.3 MPa
PASS
```
